**Linear spin splitting in wurtzite: symmetry count, eight-band model and lattice model**

For a zone-centre conduction doublet with C6v symmetry and time reversal, the program asserts that exactly one term linear in the wavevector k survives, α(kxσy − kyσx), where σ are the Pauli matrices and α is the splitting coefficient. It also asserts that this term keeps its form in C3v, that no linear term survives in D3h or D6h, and that C6v leaves two cubic terms. In an eight-band model it compares diagonalization with α = −Pλ sin2θ/(Ec − Ex), where P is the momentum matrix element, λ one third of the spin-orbit splitting, θ the s–pz mixing angle, and Ec and Ex the conduction and px, py energies. The formula gives −0.2883 meV nm and diagonalization −0.2878 meV nm, and the relative error is asserted to fall roughly in proportion to λ. A separate 32-state wurtzite lattice model is asserted to have a negligible linear term in the ideal structure and a linear, isotropic splitting with spin perpendicular to k once the axial bonds are weakened; the output gives 0.250 meV nm for 10 % weakening. For an electron gas of 10¹³ cm⁻², with all electrons placed in one subband, the output shows a splitting at the Fermi wavevector of 0.456 meV from the linear term and 0.425 meV from the full eight-band matrix at kz = 0, which leaves out the confinement of the gas. The program also prints estimates of the cubic terms, the interface field, the thermal energy and the scattering broadening; the material parameters are rough round values, and the s–pz coupling is a chosen one.

## Numerical check

```python
"""
Result under test: for a spin doublet at the zone centre of a wurtzite crystal
(point group C6v, polar axis z) with time reversal, the only term linear in k is
    H1 = alpha (kx sigma_y - ky sigma_x),   in-plane splitting = 2 |alpha| k.
In an s-p model with polar s-pz matrix element w,
    alpha = -P lam sin(2 theta) / (Ec - Ex),  tan(2 theta) = 2 w / (Es - Ez),
to first order in the spin-orbit constant lam.
Symbols: P k.p matrix element (eV nm), lam = (spin-orbit splitting)/3 (eV),
Es, Ex, Ez orbital energies (eV), Ec conduction edge without spin-orbit (eV).
Wavevectors are in 1/nm, energies in eV unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const

identity2 = np.eye(2)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
levi_civita = np.zeros((3, 3, 3))
for i, j, l in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi_civita[i, j, l] = 1
    levi_civita[i, l, j] = -1
L_p = [-1j * levi_civita[j] for j in range(3)]
L_sp = []
for j in range(3):
    block = np.zeros((4, 4), complex)
    block[1:, 1:] = L_p[j]
    L_sp.append(block)


# ---------- counting of invariants from the group operations ----------
def operation(axis, angle, improper=False):
    """Return the 3x3 action on k and the 2x2 action on spin."""
    n = np.array(axis, float)
    cross = np.array([[0, -n[2], n[1]], [n[2], 0, -n[0]], [-n[1], n[0], 0]])
    R = np.eye(3) + np.sin(angle) * cross + (1 - np.cos(angle)) * cross @ cross
    U = np.cos(angle / 2) * identity2 - 1j * np.sin(angle / 2) * sum(
        n[j] * pauli[j] for j in range(3))
    return (-R if improper else R), U


def invariants(operations, order, time_reversal=True):
    """Basis of real coefficients of (monomial in k) x (1, sigma) that survive."""
    powers = [(a, b, order - a - b) for a in range(order, -1, -1)
              for b in range(order - a, -1, -1)]
    matrices = [identity2.astype(complex)] + pauli
    rng = np.random.default_rng(5)
    rows = []
    for k in rng.uniform(-1, 1, (24, 3)):
        cases = [(R @ k, U, False) for R, U in operations]
        if time_reversal:
            cases.append((-k, pauli[1], True))
        for k_new, U, conjugate in cases:
            columns = []
            for p in powers:
                old, new = np.prod(k ** p), np.prod(k_new ** p)
                for M in matrices:
                    source = M.conj() if conjugate else M
                    d = (old * U @ source @ U.conj().T - new * M).ravel()
                    columns.append(np.concatenate([d.real, d.imag]))
            rows.append(np.array(columns).T)
    _, s, vh = np.linalg.svd(np.vstack(rows), full_matrices=False)
    return vh[s < 1e-9]


X, Z = (1, 0, 0), (0, 0, 1)
C6, C3 = operation(Z, np.pi / 3), operation(Z, 2 * np.pi / 3)
mirror_v = operation(X, np.pi, True)
mirror_h = operation(Z, np.pi, True)
inversion = operation(Z, 0.0, True)

linear_c6v = invariants([C6, mirror_v], 1)
counts = {
    "time reversal only": len(invariants([], 1)),
    "C6 + time reversal": len(invariants([C6], 1)),
    "C6v without time reversal": len(invariants([C6, mirror_v], 1, False)),
    "C6v + time reversal": len(linear_c6v),
    "C3v + time reversal": len(invariants([C3, mirror_v], 1)),
    "D3h + time reversal": len(invariants([C3, mirror_v, mirror_h], 1)),
    "D6h + time reversal": len(invariants([C6, mirror_v, inversion], 1)),
}
assert list(counts.values()) == [9, 3, 2, 1, 1, 0, 0]
expected = np.zeros((3, 4))
expected[0, 2], expected[1, 1] = 1, -1
overlap = abs(np.sum(linear_c6v[0].reshape(3, 4) * expected)) / np.sqrt(2)
assert abs(overlap - 1) < 1e-9
linear_c3v = invariants([C3, mirror_v], 1)[0].reshape(3, 4)
assert abs(abs(np.sum(linear_c3v * expected)) / np.sqrt(2) - 1) < 1e-9
cubic_count = len(invariants([C6, mirror_v], 3))
assert cubic_count == 2


# ---------- signed coefficient read from eigenvalues and spin ----------
def coefficient(hamiltonian, index, kx, kz=0.0):
    """Half the splitting over kx; positive if the upper state has spin +y."""
    E, v = np.linalg.eigh(hamiltonian(np.array([kx, 0.0, kz])))
    spin_y = np.kron(np.eye(len(E) // 2), pauli[1])
    upper = v[:, index + 1]
    sign = np.sign(np.vdot(upper, spin_y @ upper).real)
    return sign * (E[index + 1] - E[index]) / (2 * kx)


# ---------- eight-band s-p model ----------
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
P, Es, Ex, Ez, w, so_split = 0.70, 3.40, 0.0, 0.05, 0.50, 0.015
lam = so_split / 3


def eight_band(k, mixing=w, spin_orbit=lam):
    orb = np.diag([Es, Ex, Ex, Ez]).astype(complex)
    orb[0, 3] += mixing
    orb[3, 0] += mixing
    orb[0, 1:] += 1j * P * k
    orb[1:, 0] -= 1j * P * k
    orb += kinetic * (k @ k) * np.eye(4)
    return np.kron(orb, identity2) + spin_orbit * sum(
        np.kron(L_sp[j], pauli[j]) for j in range(3))


theta = 0.5 * np.arctan2(2 * w, Es - Ez)
Ec = 0.5 * (Es + Ez) + np.hypot(0.5 * (Es - Ez), w)
alpha_formula = -P * lam * np.sin(2 * theta) / (Ec - Ex)
k_small = 0.002
alpha = coefficient(eight_band, 6, k_small)
alpha_weak = coefficient(lambda k: eight_band(k, w, lam / 10), 6, k_small)
error_full = abs(alpha / alpha_formula - 1)
error_weak = abs(alpha_weak / (alpha_formula / 10) - 1)
assert error_full < 0.01
assert 8 < error_full / error_weak < 12
alpha_reversed = coefficient(lambda k: eight_band(k, -w), 6, k_small)
assert abs(alpha_reversed / alpha + 1) < 1e-5
assert abs(coefficient(lambda k: eight_band(k, 0.0), 6, k_small)) < 1e-9
assert abs(coefficient(lambda k: eight_band(k, w, 0.0), 6, k_small)) < 1e-9

k_mass = 0.02
E_gamma = np.linalg.eigvalsh(eight_band(np.zeros(3)))
E_near = np.linalg.eigvalsh(eight_band(np.array([k_mass, 0, 0])))
mass = kinetic * k_mass**2 / (E_near[6:].mean() - E_gamma[6:].mean())
mass_formula = 1 / (1 + P**2 * np.cos(theta)**2 / (kinetic * (Ec - Ex)))
assert abs(mass / mass_formula - 1) < 0.01

# ---------- nearest-neighbour sp3 model on the wurtzite lattice ----------
a_lat = 0.32
c_lat = a_lat * np.sqrt(8 / 3)
a1 = a_lat * np.array([1, 0, 0])
a2 = a_lat * np.array([-0.5, np.sqrt(3) / 2, 0])
a3 = np.array([0, 0, c_lat])
cations = [(a1 + 2 * a2) / 3, (2 * a1 + a2) / 3 + a3 / 2]
anions = [r + 0.375 * a3 for r in cations]
bonds = []
for i in range(2):
    for j in range(2):
        for n in np.ndindex(3, 3, 3):
            shift = (n[0] - 1) * a1 + (n[1] - 1) * a2 + (n[2] - 1) * a3
            d = anions[j] + shift - cations[i]
            if np.linalg.norm(d) < 1.1 * 0.375 * c_lat:
                bonds.append((i, j, d))
assert len(bonds) == 8
onsite = np.diag([1.0, 8, 8, 8] * 2 + [-12.0, 0, 0, 0] * 2)
V_ss, V_sp, V_sigma, V_pi = -1.0, 2.0, 4.0, -0.8
so_cation, so_anion = 0.15, 0.015
atom_lam = np.diag([so_cation, so_cation, so_anion, so_anion]) / 3
lattice_so = sum(np.kron(np.kron(atom_lam, L_sp[j]), pauli[j]) for j in range(3))
weakening = 0.10


def lattice(k, weak=weakening):
    hop = np.zeros((16, 16), complex)
    for i, j, d in bonds:
        n = d / np.linalg.norm(d)
        T = np.zeros((4, 4))
        T[0, 0] = V_ss
        T[0, 1:] = V_sp * n
        T[1:, 0] = -V_sp * n
        T[1:, 1:] = V_pi * np.eye(3) + (V_sigma - V_pi) * np.outer(n, n)
        if abs(n[2]) > 0.9:
            T = T * (1 - weak)
        hop[4*i:4*i+4, 8+4*j:12+4*j] += T * np.exp(1j * k @ d)
    return np.kron(onsite + hop + hop.conj().T, identity2) + lattice_so


def ideal(k):
    return lattice(k, 0.0)


cb = 16   # sixteen valence states lie below the conduction doublet
E_lat, v_lat = np.linalg.eigh(lattice(np.zeros(3)))
uniform_s = np.zeros(16)
uniform_s[[0, 4]] = 1 / np.sqrt(2)
s_weight = np.linalg.norm(np.kron(uniform_s, identity2) @ v_lat[:, cb])**2
assert s_weight > 0.5
lattice_gap = E_lat[cb] - E_lat[cb - 1]

alpha_lat = coefficient(lattice, cb, k_small)
alpha_ideal = coefficient(ideal, cb, k_small)
assert abs(alpha_lat) > 1e-7
assert abs(alpha_ideal) < 0.01 * abs(alpha_lat)
assert abs(coefficient(lattice, cb, 2 * k_small) / alpha_lat - 1) < 0.01
cubic_ratio = coefficient(ideal, cb, 0.2) / coefficient(ideal, cb, 0.1)
assert abs(cubic_ratio - 4) < 0.3

lattice_splits, along_k, across_k = [], [], []
for angle in (0.0, 0.4, 1.1, 2.0):
    unit = np.array([np.cos(angle), np.sin(angle), 0])
    E, v = np.linalg.eigh(lattice(k_small * unit))
    up = v[:, cb + 1]
    spin = np.array([np.vdot(up, np.kron(np.eye(16), s) @ up).real for s in pauli])
    lattice_splits.append(E[cb + 1] - E[cb])
    along_k.append(abs(spin @ unit))
    across_k.append(np.sign(alpha_lat) * (spin @ np.cross([0, 0, 1], unit)))
anisotropy = np.ptp(lattice_splits) / np.mean(lattice_splits)
assert anisotropy < 1e-3
assert max(along_k) < 1e-2 and min(across_k) > 0.95
E_axis = np.linalg.eigvalsh(lattice(np.array([0, 0, 1.0])))
axis_split = np.max(E_axis[1::2] - E_axis[0::2])
assert axis_split < 1e-10

# ---------- field-induced coefficient from the valence resolvent ----------
valence = lam * sum(np.kron(L_p[j], pauli[j]) for j in range(3))


def resolvent_spin_part(E):
    G = np.linalg.inv(E * np.eye(6) - valence)
    return (np.trace(G[0:2, 4:6] @ pauli[1]) / 2j).real


step = 0.01
slope = (resolvent_spin_part(Ec + step) - resolvent_spin_part(Ec - step)) / (2 * step)
slope_formula = -(1 / (Ec - lam)**2 - 1 / (Ec + 2 * lam)**2) / 3
assert abs(slope / slope_formula - 1) < 1e-3

# ---------- electron gas in the regime of an AlGaN/GaN interface ----------
density_cm2 = 1e13
density = density_cm2 * 1e-14
kF = np.sqrt(2 * np.pi * density)
fermi_energy = kinetic * kF**2 / mass
split_linear = 2 * abs(alpha) * kF
split_full = 2 * abs(coefficient(eight_band, 6, kF)) * kF
eps_r = 9.0
field = const.e * density * 1e18 / (2 * eps_r * const.epsilon_0) * 1e-9  # V/nm
alpha_field = P**2 * abs(slope) * field
kz_rms = 0.7
cubic_plane = coefficient(ideal, cb, kF)
cubic_axis = coefficient(ideal, cb, k_small, kz_rms)
cubic_both = coefficient(ideal, cb, kF, kz_rms)
kT = {T: const.k * T / const.e * 1e3 for T in (4, 300)}


def broadening(mobility_cm2):
    tau = mobility_cm2 * 1e-4 * mass * const.m_e / const.e
    return const.hbar / tau / const.e * 1e3


print("Number of independent terms linear in k:")
for name, number in counts.items():
    print(f"  {name}: {number}")
print(f"Terms cubic in k, C6v + time reversal: {cubic_count}")
print("Eight-band model")
print(f"  P = {P:.2f} eV nm, w = {w:.2f} eV, spin-orbit splitting = {so_split*1e3:.0f} meV")
print(f"  Es = {Es:.2f} eV, Ex = {Ex:.2f} eV, Ez = {Ez:.2f} eV")
print(f"  lam = {lam*1e3:.1f} meV, Ec - Ex = {Ec-Ex:.3f} eV")
print(f"  sin(2 theta) = {np.sin(2*theta):.3f}, pz weight = {np.sin(theta)**2:.4f}")
print(f"  alpha, formula = {alpha_formula*1e3:.4f} meV nm")
print(f"  alpha, diagonalization = {alpha*1e3:.4f} meV nm")
print(f"  alpha with w reversed = {alpha_reversed*1e3:.4f} meV nm")
print(f"  relative error of formula = {error_full:.2e}; at lam/10 = {error_weak:.2e}")
print(f"  in-plane mass: diagonalization {mass:.4f}, formula {mass_formula:.4f} m_e")
print("Wurtzite lattice model (sp3, nearest neighbours)")
print(f"  a = {a_lat:.2f} nm; cation s, p = {onsite[0,0]:.0f}, {onsite[1,1]:.0f} eV; "
      f"anion s, p = {onsite[8,8]:.0f}, {onsite[9,9]:.0f} eV")
print(f"  V_ss, V_sp, V_sigma, V_pi = {V_ss}, {V_sp}, {V_sigma}, {V_pi} eV")
print(f"  spin-orbit splitting: cation {so_cation*1e3:.0f}, anion {so_anion*1e3:.0f} meV")
print(f"  gap = {lattice_gap:.3f} eV, uniform cation-s weight = {s_weight:.3f}")
print(f"  alpha, axial bonds weakened by {weakening*100:.0f} % = {alpha_lat*1e3:.5f} meV nm")
print(f"  coefficient, ideal lattice, k = {k_small} 1/nm: {alpha_ideal*1e3:.1e} meV nm")
print(f"  ideal lattice, coefficient ratio k = 0.2 to 0.1 1/nm: {cubic_ratio:.3f}")
print(f"  relative spread of splitting over directions = {anisotropy:.1e}")
print(f"  upper-state spin: largest part along k = {max(along_k):.1e}, smallest across k = {min(across_k):.4f}")
print(f"  largest pair splitting at kz = 1 1/nm: {axis_split:.1e} eV")
print("Electron gas")
print(f"  density = {density_cm2:.1e} cm^-2, kF = {kF:.4f} 1/nm")
print(f"  Fermi energy (parabolic) = {fermi_energy*1e3:.1f} meV")
print(f"  splitting at kF, linear term = {split_linear*1e3:.4f} meV")
print(f"  splitting at kF, full eight-band = {split_full*1e3:.4f} meV")
print("Effects outside the linear bulk model")
print(f"  mean field = {field*10:.3f} MV/cm (relative permittivity {eps_r:.0f})")
print(f"  field-induced coefficient = {alpha_field*1e3:.4f} meV nm")
print(f"  its ratio to |alpha| = {alpha_field/abs(alpha):.3f}")
print(f"  ideal-lattice coefficient at kF, kz = 0: {cubic_plane*1e3:.4f} meV nm")
print(f"  same, small k, kz = {kz_rms} 1/nm: {cubic_axis*1e3:.4f} meV nm")
print(f"  same, kF and kz = {kz_rms} 1/nm: {cubic_both*1e3:.4f} meV nm")
print(f"  thermal energy: 4 K {kT[4]:.3f} meV, 300 K {kT[300]:.2f} meV")
for label, mobility in (("4 K", 20000), ("300 K", 1500)):
    print(f"  hbar/tau at {label}, {mobility} cm2/Vs: {broadening(mobility):.3f} meV")
print("finished without a failed check")
```

Printed output:

```
Number of independent terms linear in k:
  time reversal only: 9
  C6 + time reversal: 3
  C6v without time reversal: 2
  C6v + time reversal: 1
  C3v + time reversal: 1
  D3h + time reversal: 0
  D6h + time reversal: 0
Terms cubic in k, C6v + time reversal: 2
Eight-band model
  P = 0.70 eV nm, w = 0.50 eV, spin-orbit splitting = 15 meV
  Es = 3.40 eV, Ex = 0.00 eV, Ez = 0.05 eV
  lam = 5.0 meV, Ec - Ex = 3.473 eV
  sin(2 theta) = 0.286, pz weight = 0.0209
  alpha, formula = -0.2883 meV nm
  alpha, diagonalization = -0.2878 meV nm
  alpha with w reversed = 0.2878 meV nm
  relative error of formula = 1.43e-03; at lam/10 = 1.44e-04
  in-plane mass: diagonalization 0.2162, formula 0.2162 m_e
Wurtzite lattice model (sp3, nearest neighbours)
  a = 0.32 nm; cation s, p = 1, 8 eV; anion s, p = -12, 0 eV
  V_ss, V_sp, V_sigma, V_pi = -1.0, 2.0, 4.0, -0.8 eV
  spin-orbit splitting: cation 150, anion 15 meV
  gap = 2.979 eV, uniform cation-s weight = 0.926
  alpha, axial bonds weakened by 10 % = 0.24993 meV nm
  coefficient, ideal lattice, k = 0.002 1/nm: 1.1e-07 meV nm
  ideal lattice, coefficient ratio k = 0.2 to 0.1 1/nm: 3.989
  relative spread of splitting over directions = 4.4e-10
  upper-state spin: largest part along k = 3.9e-10, smallest across k = 1.0000
  largest pair splitting at kz = 1 1/nm: 1.4e-14 eV
Electron gas
  density = 1.0e+13 cm^-2, kF = 0.7927 1/nm
  Fermi energy (parabolic) = 110.7 meV
  splitting at kF, linear term = 0.4563 meV
  splitting at kF, full eight-band = 0.4250 meV
Effects outside the linear bulk model
  mean field = 1.005 MV/cm (relative permittivity 9)
  field-induced coefficient = 0.0117 meV nm
  its ratio to |alpha| = 0.041
  ideal-lattice coefficient at kF, kz = 0: 0.0167 meV nm
  same, small k, kz = 0.7 1/nm: -0.0527 meV nm
  same, kF and kz = 0.7 1/nm: -0.0341 meV nm
  thermal energy: 4 K 0.345 meV, 300 K 25.85 meV
  hbar/tau at 4 K, 20000 cm2/Vs: 0.268 meV
  hbar/tau at 300 K, 1500 cm2/Vs: 3.570 meV
finished without a failed check
```
